# Shape bifurcation of a soft misfitting cylinder

## Premises and conventions

I want the radius at which a circular misfitting precipitate stops being the shape of lowest energy and becomes elliptical. The model system is a long second-phase cylinder inside a metal interconnect line. My premises are these.

- The line is treated as an infinite matrix, free of applied load. The cylinder is in plane strain, so the axial strain is zero, and all energies are per unit length.
- Both phases are linear elastic and isotropic, with shear moduli $\mu_m,\mu_p$ and Poisson ratios $\nu_m,\nu_p$ between 0 and $1/2$. Subscript $m$ means matrix, $p$ particle.
- The interface is coherent. The stress-free misfit strain of the particle is $\varepsilon\,\delta_{ij}$ in the plane and zero along the axis.
- The interfacial energy $\gamma$ per area is constant and isotropic.
- The cross-section is an ellipse with semi-axes $a,b$ and fixed area $\pi R^2$.

As shape parameter I take
$$s=\frac{a-b}{a+b},\qquad -1<s<1 .$$
The circle is $s=0$. Changing $s$ to $-s$ exchanges the axes, which is the same ellipse turned by a quarter turn. Nothing in the premises singles out a direction, so the energy is even in $s$.

## Interfacial energy

The boundary of the ellipse is the image of the unit circle $\sigma=e^{i\theta}$ under
$$z=c\left(\sigma+\frac{s}{\sigma}\right),\qquad a=c(1+s),\quad b=c(1-s).$$
The area condition $ab=R^2$ gives $c=R/\sqrt{1-s^2}$.

The line element is $|dz/d\theta|=c\,|1-s e^{-2i\theta}|$. I write the modulus as $(1-se^{2i\theta})^{1/2}(1-se^{-2i\theta})^{1/2}$ and expand both factors with the binomial series. Integration over $\theta$ keeps the products of equal order. With $x=s^2$ the perimeter is therefore $2\pi R\,\ell(x)$, where
$$\ell(x)=(1-x)^{-1/2}\sum_{n=0}^{\infty}\binom{1/2}{n}^2x^n
=1+\frac34x+\frac{33}{64}x^2+\dots$$
The quadratic coefficient is $\frac38+\frac12\cdot\frac14+\frac1{64}=\frac{33}{64}$. Both factors of $\ell$ have positive coefficients, so all coefficients of $\ell$ are positive. I use this below.

## Elastic energy from the stress inside

Let $\varepsilon_{ij}$ be the total strain and $\varepsilon^*_{ij}$ the misfit strain, which vanishes in the matrix. The elastic energy is
$$E=\frac12\int\sigma_{ij}(\varepsilon_{ij}-\varepsilon^*_{ij})\,dA .$$
The displacement is continuous, the stress is in equilibrium, and there is no load. By virtual work $\int\sigma_{ij}\varepsilon_{ij}\,dA=0$: the far boundary contributes nothing because the displacement falls as $1/r$ and the stress as $1/r^2$. What is left is
$$E=-\frac{\varepsilon}{2}\int_p(\sigma_{11}+\sigma_{22})\,dA .$$
So I need only the in-plane trace of the stress in the particle.

## Solving for that stress

I use the Kolosov–Muskhelishvili representation for plane strain, with $\kappa=3-4\nu$ and $u=u_1+iu_2$:
$$2\mu u=\kappa\varphi-z\overline{\varphi'}-\overline\psi,\qquad
T=\varphi+z\overline{\varphi'}+\overline\psi,\qquad
\sigma_{11}+\sigma_{22}=4\,\mathrm{Re}\,\varphi' .$$
The prime is $d/dz$. Continuity of traction across the interface means continuity of $T$, up to a constant that I can set to zero.

**Particle.** I try a uniform stress, $\varphi_p=Az$ and $\psi_p=Bz$ with real $A,B$. Adding the misfit displacement $\varepsilon z$ gives
$$u=\frac{(\kappa_p-1)Az-B\bar z}{2\mu_p}+\varepsilon z,\qquad T=2Az+B\bar z .$$

**Matrix.** The representation gives $2\mu_mu+T=(\kappa_m+1)\varphi_m$. On the interface, $u$ and $T$ equal the particle values. With $\rho=\mu_m/\mu_p$ this reads
$$(\kappa_m+1)\varphi_m=Pz+Q\bar z,$$
$$P=A\left[2+(\kappa_p-1)\rho\right]+2\mu_m\varepsilon,\qquad Q=-(\rho-1)B .$$

**First condition.** On the interface $z=c(\sigma+s/\sigma)$ and $\bar z=c(1/\sigma+s\sigma)$. The function $\varphi_m$ is analytic outside the ellipse and vanishes at infinity, so it has no positive powers of $\sigma$. Hence
$$P+sQ=0,\qquad \varphi_m=\frac{D}{\sigma},\qquad D=\frac{c\,Q(1-s^2)}{\kappa_m+1}.$$

**Second condition.** The remaining potential is $\overline{\psi_m}=T-\varphi_m-z\overline{\varphi_m'}$. Because $\psi_m$ vanishes at infinity, its conjugate on the circle has only positive powers of $\sigma$. The last term is
$$z\overline{\varphi_m'}=-D\,\frac{\sigma(\sigma^2+s)}{1-s\sigma^2},$$
which already has only positive powers because $|s|<1$. So the coefficient of $1/\sigma$ in $T-\varphi_m$ must vanish:
$$c(2As+B)=D .$$

I define
$$\beta=\frac{\rho-1}{\kappa_m+1}=\frac{\rho-1}{4(1-\nu_m)} .$$
The second condition then becomes
$$B=-\frac{2As}{1+\beta(1-s^2)} .$$
Inserting this in $P=-sQ=s(\rho-1)B$, and using $\kappa_p-1=2(1-2\nu_p)$, I get
$$A\left[g+\frac{(\rho-1)s^2}{1+\beta-\beta s^2}\right]=-\mu_m\varepsilon,\qquad g=1+(1-2\nu_p)\rho .$$
All interface and decay conditions are met, so the trial form is the solution, by uniqueness in linear elasticity.

## Elastic energy as a function of shape

Inside, $\varphi_p'=A$ and the trace is four times $A$, so $E=-2\pi R^2\varepsilon A$. With $\Lambda=(\rho-1)/g$,
$$E(s)=E_0\,\frac{1+\beta-\beta s^2}{1+\beta+(\Lambda-\beta)s^2},\qquad E_0=\frac{2\pi R^2\mu_m\varepsilon^2}{g}.$$
Subtracting the circle's value gives
$$E(s)-E_0=-E_0\,\frac{\Lambda}{1+\beta}\,\frac{s^2}{1+qs^2},\qquad q=\frac{\Lambda-\beta}{1+\beta}.$$

The sign of this difference is that of $-\Lambda$, for two reasons.

- $1+\beta=(\kappa_m+\rho)/(\kappa_m+1)$ is positive.
- $1+q=(1+\Lambda)/(1+\beta)$ is positive, because $1+\Lambda=2(1-\nu_p)\rho/g$. Hence $1+qs^2>0$ for all $|s|<1$.

So a soft particle, $\mu_p<\mu_m$, lowers its elastic energy by elongating. For equal shear moduli the elastic energy does not depend on $s$. For a stiff particle it rises with $s^2$. Since the perimeter also rises with $s^2$, a circle with $\mu_p\ge\mu_m$ has the lowest energy in the elliptical family at every $R$. Under these isotropic premises the instability needs a soft particle.

## Critical radius

From here on $\mu_p<\mu_m$. The total energy is $F=2\pi R\gamma\,\ell(s^2)+E(s)$. Its quadratic part is
$$\left[\frac32\pi R\gamma-\frac{2\pi R^2\mu_m\varepsilon^2\Lambda}{g(1+\beta)}\right]s^2
=\frac32\pi R\gamma\left(1-\frac{R}{R_c}\right)s^2 .$$
The interfacial cost grows as $R$ and the elastic gain as $R^2$. They balance at
$$R_c=\frac{3\gamma g^2(1+\beta)}{4\mu_m\varepsilon^2(\rho-1)}
=\frac{3\gamma}{4\varepsilon^2(\mu_m-\mu_p)}\,\frac{\mu_p}{\mu_m}\,g^2(1+\beta).$$
This has the scale $\gamma/[\varepsilon^2(\mu_m-\mu_p)]$ times a dimensionless function of the modulus ratio and the Poisson ratios.

Using $R_c$ to eliminate the elastic prefactor, I can write the whole energy difference compactly:
$$\frac{F(s)-F(0)}{2\pi R\gamma}=\ell(x)-1-\frac34\,\frac{R}{R_c}\,\frac{x}{1+qx},\qquad x=s^2 .$$

## The pitchfork

Setting the derivative with respect to $x$ to zero gives the non-circular equilibria:
$$\frac{R}{R_c}=\frac43\,\ell'(x)\,(1+qx)^2 .$$
Expanding the right side, with $\ell'(x)=\frac34+\frac{33}{32}x+\dots$, gives
$$\frac{R}{R_c}=1+\frac{11+16q}{8}\,x+\dots$$
and therefore, to leading order,
$$s=\pm\sqrt{\frac{8}{11+16q}\left(\frac{R}{R_c}-1\right)} .$$

The sign of $11+16q$ decides the type of pitchfork.

- If $11+16q>0$, the quartic coefficient of $F$ at $R_c$ is positive. The branch exists above $R_c$ and grows continuously with the square root of $R-R_c$.
- If $11+16q<0$, the branch starts backwards, towards $R<R_c$, and the shape is unstable near the bifurcation.

For $q\ge0$ I can go beyond the expansion. The derivative of the scaled energy with respect to $x$ is
$$\ell'(x)-\frac34\,\frac{R}{R_c}\,\frac{1}{(1+qx)^2}.$$
The first term increases strictly, because the coefficients of $\ell$ are positive, and the subtracted term does not increase. So the derivative increases strictly with $x$.

For $R\le R_c$ it is non-negative at $x=0$ and positive beyond, so the circle is the unique minimum. For $R>R_c$ it starts negative and tends to $+\infty$ as $x\to1$. It then has one zero, and that zero is the minimum. The two signs of $s$ are the two arms of the pitchfork, equal in energy. Each arm has lost the full rotational symmetry of the circle and kept a twofold axis.

**What the restriction to ellipses does.** Suppose I add an interface displacement $h\cos4\theta$ at fixed area. An eighth of a turn sends $h$ to $-h$, so no term linear in $h$ alone appears. A quarter turn sends $s$ to $-s$ and leaves $h$, so no term $sh$ appears. The lowest terms are
$$a_2s^2+b_4s^4+d\,s^2h+e\,h^2 .$$
If $e>0$, minimising over $h$ gives $h=-ds^2/(2e)$ and replaces $b_4$ by $b_4-d^2/(4e)$. The coefficient $a_2$ is untouched, so $R_c$ stays. The square-root law stays as long as the new quartic coefficient is positive. The factor $8/(11+16q)$ belongs to the elliptical family.

## Why three dimensions differ

For a sphere deforming into a spheroid, the two signs of the shape parameter mean elongated and flattened. No rotation maps one onto the other, so a cubic term is allowed. I compute it to first order in $\mu_m-\mu_p>0$ and in the bulk-modulus difference, with misfit $\varepsilon\delta_{ij}$ now in all three directions and $\nu$ the matrix value.

**Elastic part.** With equal moduli, $u=\nabla\Phi$ solves equilibrium if $\nabla^2\Phi=\eta\varepsilon$ inside and $0$ outside, where $\eta=(1+\nu)/(1-\nu)$. Inside an ellipsoid, potential theory gives the uniform strain $\eta\varepsilon N_{ij}$, where $N_{ij}$ is the depolarisation tensor with trace 1. The trace of the elastic strain is then $(\eta-3)\varepsilon$ for every shape, so the equal-modulus energy at fixed volume does not depend on shape.

The displacement minimises the energy, so the first-order change comes from changing the moduli at fixed displacement. Its shape-dependent part is the shear term. For axial factor $N$ the deviator of $N_{ij}$ has squared norm $\frac32(N-\frac13)^2$, so the energy changes by
$$-\frac{4\pi R^3}{3}(\mu_m-\mu_p)\,\eta^2\varepsilon^2\,\frac32\left(N-\frac13\right)^2 .$$

**Geometry.** I take semi-axes $Re^{2t}$ along the axis and $Re^{-t}$ across it, which keeps the volume. With $w=1-e^{-6t}$, the area divided by $4\pi R^2$ and the axial factor are
$$\alpha(t)=e^{t}\int_0^1\sqrt{1-wy^2}\,dy=1+\frac85t^2-\frac{16}{21}t^3+\dots$$
$$N(t)=(1-w)\int_0^1\frac{y^2\,dy}{1-wy^2}=\frac13-\frac45t+\frac{12}{35}t^2+\dots$$

**Energy.** With $R_3=5\gamma/[(\mu_m-\mu_p)\eta^2\varepsilon^2]$,
$$\frac{F(t)-F(0)}{4\pi R^2\gamma}=\alpha(t)-1-\frac52\,\frac{R}{R_3}\left(N-\frac13\right)^2 .$$
The quadratic term is $\frac85(1-R/R_3)t^2$. At $R=R_3$ the cubic coefficient is $-\frac{16}{21}+\frac{48}{35}=\frac{64}{105}$, which is not zero. Equating the derivative to zero near $R_3$ gives the branch
$$t=\frac74\left(\frac{R}{R_3}-1\right)+\dots$$
It crosses $t=0$ linearly and exchanges stability with the sphere there, within the spheroids. That is a transcritical bifurcation.

**The jump.** A spheroid lies below the sphere in energy when $R/R_3$ exceeds
$$\chi(t)=\frac{\alpha(t)-1}{\frac52\left(N-\frac13\right)^2}=1+\frac{8}{21}t+\dots$$
For small negative $t$, a slightly flattened shape, $\chi<1$. As $|t|\to\infty$ the area diverges while $N$ stays between 0 and 1, so $\chi\to\infty$. Moreover $\chi$ is positive, because the sphere has the least area and $N$ falls strictly with $t$. So $\chi$ has a positive minimum below 1, reached at some $t_1\neq0$. At $R_1=R_3\,\chi(t_1)<R_3$ the lowest-energy shape jumps from the sphere to a finite deformation, while the sphere is still a local minimum. This is the first-order jump that the even energy of the cylinder with $q\ge0$ does not have.

## Numerical illustration: soft cylinder, plane strain

I take $\mu_p/\mu_m$ = 0.5 and a cylinder with $R$ = 38 nm. The other parameters are assumed for the model: $\mu_m$ = 50 GPa, $\nu_m$ = 0.3, $\nu_p$ = 0.3, $\gamma$ = 0.2 J/m² and $\varepsilon$ = 0.02.

The dimensionless groups are $g$ = 1.80, $\beta$ = 0.357, $\Lambda$ = 0.556 and $q$ = 0.146. Since $q$ is positive, the non-circular equilibrium above $R_c$ is unique up to the sign of $s$, and the pitchfork is continuous.

| Quantity | Value |
|---|---|
| critical radius $R_c$ | 33.0 nm |
| ratio $R/R_c$ | 1.15 |
| $s$ from the full branch equation | 0.286 |
| $s$ from the square-root law | 0.302 |
| semi-axis $a$ | 51.0 nm |
| semi-axis $b$ | 28.3 nm |
| energy released per length, circle to ellipse | 1.43 eV/nm |

The chosen radius lies above $R_c$, so the circle is unstable and the model cylinder relaxes to an ellipse of aspect ratio 1.80. The square-root law gives a somewhat larger $s$ than the full branch equation, because the higher terms of $\ell'(x)(1+qx)^2$ are positive.